**LDA and Hartree–Fock polarizabilities of alternating hydrogen chains**

The program computes the longitudinal polarizability $\alpha_N$ of $N$ clamped hydrogen molecules in a row, with bond 0.10 nm and gap 0.15 nm. It asserts that the LDA excess per molecule over Hartree–Fock, and the LDA/Hartree–Fock ratio, both rise at every step from $N=1$ to $N=10$. In the 6-31G basis the ratio goes from 0.95 to 1.62; the excess is slightly negative for one molecule, a sign that reverses in aug-cc-pVDZ. Finite-field dipoles are asserted to agree with field energies and, for $N=1$ and 10, with an explicitly built linear-response matrix, whose singlet and triplet forms must be positive definite. Point dipoles are asserted to reproduce a widely spaced chain within 2%, and the output shows that they do not explain the growth in the compact chain. Further assertions are that more charge passes between molecules in LDA and that exact exchange lowers the response. For $N=6$ in 6-31G, CCSD lies below both methods, with Hartree–Fock 25% and LDA 84% above it; the sizes of these errors depend on the basis.

## Program and output

```python
"""
Result under test: in a chain of N hydrogen molecules with alternating spacings,
the longitudinal polarizability per molecule from LDA exceeds that from
Hartree-Fock (HF) by an amount, and by a ratio, that grow with N.

alpha = d(dipole)/d(field) at zero field, both along the chain axis z.
Finite-field dipoles give alpha from its definition. Field energies and an
explicitly built linear-response matrix give it by separate roads.
Internal work is in atomic units; printed values are in SI-based units.
"""
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, dft, cc

scf.hf.MUTE_CHKFILE = True
PC = const.physical_constants
BOHR_NM = PC["Bohr radius"][0] * 1e9
HARTREE_EV = PC["Hartree energy in eV"][0]
FIELD_AU = PC["atomic unit of electric field"][0]
POL_SI = PC["atomic unit of electric polarizability"][0]
POL = POL_SI / 1e-40                       # a.u. -> 1e-40 C m^2/V
VOLUME = POL_SI / (4 * np.pi * const.epsilon_0) * 1e30   # a.u. -> angstrom^3

BOND_NM, GAP_NM, WIDE_GAP_NM = 0.10, 0.15, 0.40
FIELD_MV_CM = 4.0
F = FIELD_MV_CM * 1e8 / FIELD_AU
SIZES = [1, 2, 4, 6, 8, 10]
LDA = "lda,vwn"


def centres(n, gap_nm=GAP_NM):
    return (np.arange(n) - (n - 1) / 2) * (BOND_NM + gap_nm) / BOHR_NM


def chain(n, gap_nm=GAP_NM, basis="6-31g"):
    half = BOND_NM / BOHR_NM / 2
    atoms = [["H", (0.0, 0.0, c + s * half)]
             for c in centres(n, gap_nm) for s in (-1, 1)]
    return gto.M(atom=atoms, unit="Bohr", basis=basis, verbose=0)


def make_grid(mol, level=1):
    grid = dft.gen_grid.Grids(mol)
    grid.level = level
    grid.build()
    return grid


def solve(mol, method, field, grid=None, start=None):
    """Self-consistent closed-shell state in a uniform field along z."""
    if method == "HF":
        mf = scf.RHF(mol)
    else:
        mf = dft.RKS(mol)
        mf.xc = method
        mf.grids = grid
    core = (mol.intor("int1e_kin") + mol.intor("int1e_nuc")
            + field * mol.intor("int1e_r")[2])
    mf.get_hcore = lambda *args: core
    mf.chkfile = None
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-11, 1e-6, 80
    mf.kernel(dm0=start)
    assert mf.converged
    return mf


def odd_slope(at_f, at_2f):
    """Linear coefficient of an odd function, cubic term removed."""
    return (8 * at_f - at_2f) / (6 * F)


def energy_curvature(e0, e1, e2):
    """Minus the second field derivative, quartic term removed."""
    return (16 * (e0 - e1) - (e0 - e2)) / (6 * F**2)


def polarizability(mol, method, grid=None):
    z = mol.intor("int1e_r")[2]
    m0 = solve(mol, method, 0.0, grid)
    d0 = m0.make_rdm1()
    m1 = solve(mol, method, F, grid, d0)
    d1 = m1.make_rdm1()
    m2 = solve(mol, method, 2 * F, grid, d1)
    d2 = m2.make_rdm1()
    mu0, mu1, mu2 = [-np.sum(d * z) for d in (d0, d1, d2)]
    assert abs(mu0) < 1e-4          # inversion symmetry at zero field
    alpha = odd_slope(mu1, mu2)
    from_energy = energy_curvature(m0.e_tot, m1.e_tot, m2.e_tot)
    assert abs(from_energy / alpha - 1) < 2e-3
    nocc = mol.nelectron // 2
    return {"alpha": alpha, "from_energy": from_energy, "mf": m0,
            "dms": (d1, d2),
            "gap": m0.mo_energy[nocc] - m0.mo_energy[nocc - 1],
            "nonlinear": mu1 / (alpha * F) - 1}


def transfer_part(mol, result):
    """Part of alpha due to Loewdin charges moved between molecules."""
    w, v = np.linalg.eigh(mol.intor("int1e_ovlp"))
    root = (v * np.sqrt(w)) @ v.T
    slices = mol.aoslice_by_atom()
    n = mol.natm // 2
    moments = []
    for dm in result["dms"]:
        pop = np.diag(root @ dm @ root)
        q = [2 - pop[slices[2 * m, 2]:slices[2 * m + 1, 3]].sum()
             for m in range(n)]
        moments.append(np.dot(q, centres(n)))
    return odd_slope(*moments)


def linear_response(mol, method, mf, grid):
    """alpha in three stages, and lowest singlet and triplet eigenvalues."""
    nocc = mol.nelectron // 2
    co, cv = mf.mo_coeff[:, :nocc], mf.mo_coeff[:, nocc:]
    size = nocc * cv.shape[1]
    z = (co.T @ mol.intor("int1e_r")[2] @ cv).reshape(size)
    diff = (mf.mo_energy[None, nocc:] - mf.mo_energy[:nocc, None]).ravel()
    eri = mol.intor("int2e")
    iajb = np.einsum("pqrs,pi,qa,rj,sb->iajb", eri, co, cv, co, cv,
                     optimize=True)
    bare = np.diag(diff)
    hartree = 4 * iajb.reshape(size, size)
    if method == "HF":
        ijab = np.einsum("pqrs,pi,qj,ra,sb->ijab", eri, co, co, cv, cv,
                         optimize=True)
        kernel = -(ijab.transpose(0, 2, 1, 3) + iajb.transpose(0, 3, 2, 1))
        singlet = triplet = kernel.reshape(size, size)
    else:
        ao = dft.numint.eval_ao(mol, grid.coords)
        occ, vir = ao @ co, ao @ cv
        rho = 2 * np.sum(occ**2, axis=1)
        keep = (rho > 1e-9)
        occ, vir, rho = occ[keep], vir[keep], rho[keep]
        weights = grid.weights[keep]
        fxc = dft.libxc.eval_xc(method, (rho / 2, rho / 2), spin=1, deriv=2)[2]
        f = np.asarray(fxc[0])
        if f.shape[0] != len(rho):
            f = f.T
        pair = (occ[:, :, None] * vir[:, None, :]).reshape(len(rho), size)
        same = pair.T @ (pair * (weights * f[:, 0])[:, None])
        opposite = pair.T @ (pair * (weights * f[:, 1])[:, None])
        singlet, triplet = 2 * (same + opposite), 2 * (same - opposite)
    full = bare + hartree + singlet
    stages = [4 * z @ np.linalg.solve(h, z)
              for h in (bare, bare + hartree, full)]
    lowest = [np.linalg.eigvalsh(h)[0] for h in (full, bare + triplet)]
    return stages, lowest


def point_dipoles(alpha_one, n, gap_nm=GAP_NM):
    """Total polarizability of n collinear interacting point dipoles."""
    c = centres(n, gap_nm)
    r = np.abs(c[:, None] - c[None, :]) + np.eye(n)
    coupling = 2 / r**3 * (1 - np.eye(n))
    return np.linalg.solve(np.eye(n) / alpha_one - coupling, np.ones(n)).sum()


def ccsd_polarizability(mol):
    energies = []
    for field in (0.0, F, 2 * F):
        solver = cc.CCSD(solve(mol, "HF", field))
        solver.conv_tol, solver.conv_tol_normt = 1e-10, 1e-7
        solver.max_cycle = 100
        solver.kernel()
        assert solver.converged
        energies.append(solver.e_tot)
    return energy_curvature(*energies)


print(f"bond {BOND_NM:.2f} nm, gap {GAP_NM:.2f} nm, "
      f"field {FIELD_MV_CM:.1f} MV/cm, basis 6-31G")
print("every polarizability (pol.) is in 1e-40 C m^2/V unless marked")

# Main comparison from finite-field dipoles
mols, grids, hf, lda = {}, {}, {}, {}
for n in SIZES:
    mols[n] = chain(n)
    grids[n] = make_grid(mols[n])
    hf[n] = polarizability(mols[n], "HF")
    lda[n] = polarizability(mols[n], LDA, grids[n])
per_hf = np.array([hf[n]["alpha"] / n for n in SIZES])
per_lda = np.array([lda[n]["alpha"] / n for n in SIZES])
excess, ratio = per_lda - per_hf, per_lda / per_hf
for k, n in enumerate(SIZES):
    print(f"N={n}: pol. per molecule HF {per_hf[k]*POL:.3f}, "
          f"LDA {per_lda[k]*POL:.3f}, excess {excess[k]*POL:.3f}, "
          f"ratio {ratio[k]:.4f}")
assert np.all(np.diff(excess) > 0) and np.all(np.diff(ratio) > 0)
assert excess[-1] > 0
for small, large in zip(SIZES[:-1], SIZES[1:]):
    add_hf, add_lda = [(r[large]["alpha"] - r[small]["alpha"])
                       / (large - small) * POL for r in (hf, lda)]
    print(f"N={small} to {large}: pol. per added molecule HF {add_hf:.3f}, "
          f"LDA {add_lda:.3f}, excess {add_lda - add_hf:.3f}")
last = SIZES[-1]
print(f"N={last} pol. volume per molecule: HF {per_hf[-1]*VOLUME:.3f}, "
      f"LDA {per_lda[-1]*VOLUME:.3f}, excess {excess[-1]*VOLUME:.3f} angstrom^3")

# Linear response against finite field, stability, and stages of the response
for n in (1, last):
    for name, method, data in (("HF", "HF", hf), ("LDA", LDA, lda)):
        stages, lowest = linear_response(mols[n], method, data[n]["mf"],
                                         grids[n])
        assert abs(stages[2] / data[n]["alpha"] - 1) < 1e-3
        assert min(lowest) > 0
        s = np.array(stages) / n * POL
        print(f"N={n} {name}: pol. per molecule, orbital energies only "
              f"{s[0]:.3f}, with Hartree {s[1]:.3f}, full {s[2]:.3f}")
        print(f"N={n} {name}: orbital gap {data[n]['gap']*HARTREE_EV:.2f} eV, "
              f"lowest response eigenvalue singlet {lowest[0]*HARTREE_EV:.2f} "
              f"eV, triplet {lowest[1]*HARTREE_EV:.2f} eV")

# Point dipoles: validity on a wide chain, then their share in the compact one
wide = chain(4, WIDE_GAP_NM)
wide_hf = polarizability(wide, "HF")["alpha"]
wide_lda = polarizability(wide, LDA, make_grid(wide))["alpha"]
for name, value, one in (("HF", wide_hf, hf[1]["alpha"]),
                         ("LDA", wide_lda, lda[1]["alpha"])):
    model = point_dipoles(one, 4, WIDE_GAP_NM)
    assert abs(model / value - 1) < 0.02
    print(f"gap {WIDE_GAP_NM:.2f} nm, N=4 {name}: pol. per molecule "
          f"{value/4*POL:.3f}, point dipoles {model/4*POL:.3f}")
wide_ratio = wide_lda / wide_hf
assert ratio[SIZES.index(4)] > wide_ratio
print(f"gap {WIDE_GAP_NM:.2f} nm, N=4: LDA/HF ratio {wide_ratio:.4f}")
model_hf = point_dipoles(hf[1]["alpha"], last)
model_lda = point_dipoles(lda[1]["alpha"], last)
print(f"compact N={last} point dipoles: pol. per molecule from HF unit "
      f"{model_hf/last*POL:.3f}, LDA unit {model_lda/last*POL:.3f}, "
      f"ratio {model_lda/model_hf:.4f}")

# Charge passed between molecules
flow_hf = transfer_part(mols[last], hf[last])
flow_lda = transfer_part(mols[last], lda[last])
assert flow_lda > flow_hf
share = (flow_lda - flow_hf) / (lda[last]["alpha"] - hf[last]["alpha"])
print(f"N={last} charge-transfer part of pol. per molecule: HF "
      f"{flow_hf/last*POL:.3f}, LDA {flow_lda/last*POL:.3f}; "
      f"share of excess {share:.3f}")

# Exact exchange mixed into local exchange, no correlation
scan = []
for fraction in (0.0, 0.25, 0.5, 0.75):
    xc = "lda," if fraction == 0 else f"{fraction}*HF + {1-fraction}*LDA,"
    scan.append(polarizability(mols[4], xc, grids[4])["alpha"])
    print(f"N=4 exact-exchange fraction {fraction:.2f}, no correlation: "
          f"pol. per molecule {scan[-1]/4*POL:.3f}")
scan.append(hf[4]["alpha"])
assert np.all(np.diff(scan) < 0)
correlation_effect = lda[4]["alpha"] - scan[0]
assert abs(correlation_effect) < scan[0] - hf[4]["alpha"]
print(f"N=4 change of pol. per molecule on adding LDA correlation: "
      f"{correlation_effect/4*POL:.3f}")

# Sizes of what the model leaves out
for n in (1, 6):
    ref = ccsd_polarizability(mols[n])
    print(f"N={n} CCSD: pol. per molecule {ref/n*POL:.3f}; HF/CCSD "
          f"{hf[n]['alpha']/ref:.4f}, LDA/CCSD {lda[n]['alpha']/ref:.4f}")
assert abs(lda[6]["alpha"] - ref) > abs(hf[6]["alpha"] - ref)
large_ratio = []
for n in (1, 3):
    big = chain(n, basis="aug-cc-pvdz")
    big_hf = polarizability(big, "HF")["alpha"]
    big_lda = polarizability(big, LDA, make_grid(big))["alpha"]
    large_ratio.append(big_lda / big_hf)
    print(f"N={n} aug-cc-pVDZ: pol. per molecule HF {big_hf/n*POL:.3f}, "
          f"LDA {big_lda/n*POL:.3f}, ratio {large_ratio[-1]:.4f}")
assert large_ratio[1] > large_ratio[0]
fine = polarizability(mols[4], LDA, make_grid(mols[4], 3))["alpha"]
grid_error = lda[4]["alpha"] / fine - 1
assert abs(grid_error) < 5e-3
print(f"N=4 LDA integration-grid error: {100*grid_error:.4f} percent")
print(f"N={last} nonlinear part of dipole at {FIELD_MV_CM:.1f} MV/cm: "
      f"HF {100*hf[last]['nonlinear']:.3f}, "
      f"LDA {100*lda[last]['nonlinear']:.3f} percent")
print("finished without a failed check")
```

Running it gives:

```
bond 0.10 nm, gap 0.15 nm, field 4.0 MV/cm, basis 6-31G
every polarizability (pol.) is in 1e-40 C m^2/V unless marked
N=1: pol. per molecule HF 1.726, LDA 1.648, excess -0.078, ratio 0.9548
N=2: pol. per molecule HF 2.293, LDA 2.520, excess 0.227, ratio 1.0988
N=4: pol. per molecule HF 3.029, LDA 4.009, excess 0.980, ratio 1.3235
N=6: pol. per molecule HF 3.409, LDA 5.010, excess 1.601, ratio 1.4697
N=8: pol. per molecule HF 3.628, LDA 5.670, excess 2.042, ratio 1.5629
N=10: pol. per molecule HF 3.767, LDA 6.117, excess 2.350, ratio 1.6239
N=1 to 2: pol. per added molecule HF 2.860, LDA 3.391, excess 0.531
N=2 to 4: pol. per added molecule HF 3.766, LDA 5.499, excess 1.733
N=4 to 6: pol. per added molecule HF 4.168, LDA 7.012, excess 2.844
N=6 to 8: pol. per added molecule HF 4.284, LDA 7.649, excess 3.365
N=8 to 10: pol. per added molecule HF 4.325, LDA 7.907, excess 3.582
N=10 pol. volume per molecule: HF 3.386, LDA 5.498, excess 2.112 angstrom^3
N=1 HF: pol. per molecule, orbital energies only 1.423, with Hartree 0.904, full 1.726
N=1 HF: orbital gap 18.92 eV, lowest response eigenvalue singlet 15.32 eV, triplet 2.63 eV
N=1 LDA: pol. per molecule, orbital energies only 2.886, with Hartree 1.318, full 1.648
N=1 LDA: orbital gap 9.31 eV, lowest response eigenvalue singlet 15.53 eV, triplet 6.06 eV
N=10 HF: pol. per molecule, orbital energies only 2.102, with Hartree 1.648, full 3.767
N=10 HF: orbital gap 13.11 eV, lowest response eigenvalue singlet 7.90 eV, triplet 1.54 eV
N=10 LDA: pol. per molecule, orbital energies only 8.368, with Hartree 5.436, full 6.118
N=10 LDA: orbital gap 4.48 eV, lowest response eigenvalue singlet 5.03 eV, triplet 3.74 eV
gap 0.40 nm, N=4 HF: pol. per molecule 1.809, point dipoles 1.800
gap 0.40 nm, N=4 LDA: pol. per molecule 1.731, point dipoles 1.715
gap 0.40 nm, N=4: LDA/HF ratio 0.9571
compact N=10 point dipoles: pol. per molecule from HF unit 2.990, LDA unit 2.762, ratio 0.9235
N=10 charge-transfer part of pol. per molecule: HF 1.451, LDA 3.856; share of excess 1.024
N=4 exact-exchange fraction 0.00, no correlation: pol. per molecule 4.114
N=4 exact-exchange fraction 0.25, no correlation: pol. per molecule 3.694
N=4 exact-exchange fraction 0.50, no correlation: pol. per molecule 3.394
N=4 exact-exchange fraction 0.75, no correlation: pol. per molecule 3.180
N=4 change of pol. per molecule on adding LDA correlation: -0.105
N=1 CCSD: pol. per molecule 1.429; HF/CCSD 1.2085, LDA/CCSD 1.1539
N=6 CCSD: pol. per molecule 2.720; HF/CCSD 1.2535, LDA/CCSD 1.8423
N=1 aug-cc-pVDZ: pol. per molecule HF 1.771, LDA 1.874, ratio 1.0579
N=3 aug-cc-pVDZ: pol. per molecule HF 2.811, LDA 3.630, ratio 1.2915
N=4 LDA integration-grid error: -0.0065 percent
N=10 nonlinear part of dipole at 4.0 MV/cm: HF 0.013, LDA 0.108 percent
finished without a failed check
```
